\section*{Composing Two Rotations by Multiplying SU(2) Matrices}

\section{Problem}

A rotation by an angle $\theta$ about a unit vector $\mathbf n$ is represented on a spin $1/2$ by the matrix
\begin{equation}
U(\mathbf n,\theta)=\exp\left(-\tfrac{i}{2}\theta\,\mathbf n\cdot\boldsymbol\sigma\right),
\label{eq:def}
\end{equation}
where $\boldsymbol\sigma=(\sigma_x,\sigma_y,\sigma_z)$ are the Pauli matrices. Rotations are active: vectors turn while the coordinate axes $x,y,z$ stay fixed. The coordinate axes are right-handed, with unit vectors $\hat{\mathbf x},\hat{\mathbf y},\hat{\mathbf z}$.

\begin{enumerate}
\item Write $U(\mathbf n,\theta)$ without an exponential. Show that it turns vectors by $\theta$ about $\mathbf n$ in the right-handed sense, and that multiplying such matrices composes the rotations.
\item A turn by $\theta_1$ about $\mathbf n_1$ is followed by a turn by $\theta_2$ about $\mathbf n_2$, both axes being fixed in space. Find the axis $\mathbf N$ and the angle $\Theta$ of the single turn that has the same effect. When is the axis undefined, and what does an angle above $180^\circ$ mean?
\item Find the resultant of a $90^\circ$ turn about $x$ followed by a $90^\circ$ turn about $y$. Check it by following the three unit vectors. What changes if the order is reversed?
\item Find the resultant of a $140^\circ$ turn about $z$ followed by a $110^\circ$ turn about $(0.6,\,0,\,0.8)$.
\end{enumerate}

\section{Solution}

\subsection{The matrix and the rotation it represents}

The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\sum_k\epsilon_{ijk}\sigma_k$, where a number standing alone multiplies the $2\times2$ unit matrix. Multiplying by $a_ib_j$ and summing over $i$ and $j$ gives, for real vectors $\mathbf a$ and $\mathbf b$,
\begin{equation}
(\mathbf a\cdot\boldsymbol\sigma)(\mathbf b\cdot\boldsymbol\sigma)
=\mathbf a\cdot\mathbf b+i(\mathbf a\times\mathbf b)\cdot\boldsymbol\sigma .
\label{eq:pauli}
\end{equation}
For $\mathbf a=\mathbf b=\mathbf n$ the cross product vanishes, so $(\mathbf n\cdot\boldsymbol\sigma)^2=1$. In the power series of the exponential, every even power of $\mathbf n\cdot\boldsymbol\sigma$ is therefore $1$ and every odd power is $\mathbf n\cdot\boldsymbol\sigma$. The even terms sum to a cosine and the odd terms to $-i$ times a sine:
\begin{equation}
U(\mathbf n,\theta)=c-i s\,\mathbf n\cdot\boldsymbol\sigma,
\qquad c=\cos\frac{\theta}{2},\quad s=\sin\frac{\theta}{2}.
\label{eq:closed}
\end{equation}

To see how $U$ acts on a vector $\mathbf v$, put $A=\mathbf n\cdot\boldsymbol\sigma$ and $V=\mathbf v\cdot\boldsymbol\sigma$. Both are Hermitian, so $U^\dagger=c+isA$, and
\begin{align}
UVU^\dagger&=(c-isA)V(c+isA)\nonumber\\
&=c^2V-ics(AV-VA)+s^2AVA .
\label{eq:conj}
\end{align}
Equation \eqref{eq:pauli} supplies the two combinations needed. The cross product changes sign when its factors are exchanged, and the scalar product does not, so
\begin{equation}
AV-VA=2i(\mathbf n\times\mathbf v)\cdot\boldsymbol\sigma,\qquad
AV+VA=2\,\mathbf n\cdot\mathbf v .
\end{equation}
Multiplying the second relation by $A$ from the right and using $A^2=1$ gives $AVA=2(\mathbf n\cdot\mathbf v)A-V$. In the first, the factor $-ics\cdot2i$ equals $+2cs$. Equation \eqref{eq:conj} becomes
\begin{equation}
UVU^\dagger=\left[(c^2-s^2)\mathbf v+2cs\,\mathbf n\times\mathbf v
+2s^2\,\mathbf n(\mathbf n\cdot\mathbf v)\right]\cdot\boldsymbol\sigma .
\end{equation}
The double-angle formulas $c^2-s^2=\cos\theta$, $2cs=\sin\theta$ and $2s^2=1-\cos\theta$ turn this into
\begin{align}
U(\mathbf v\cdot\boldsymbol\sigma)U^\dagger&=(R\mathbf v)\cdot\boldsymbol\sigma,
\label{eq:action}\\
R\mathbf v&=\mathbf v\cos\theta+\mathbf n\times\mathbf v\,\sin\theta
+\mathbf n(\mathbf n\cdot\mathbf v)(1-\cos\theta).
\label{eq:vector}
\end{align}
If $\mathbf v$ is parallel to $\mathbf n$, then $R\mathbf v=\mathbf v$. If it is perpendicular, then $R\mathbf v=\mathbf v\cos\theta+\mathbf n\times\mathbf v\sin\theta$, which is $\mathbf v$ turned by $\theta$ towards $\mathbf n\times\mathbf v$. This is the right-handed turn by $\theta$ about $\mathbf n$. The half angle in $U$ becomes a full angle because $U$ acts on $V$ from both sides.

Now let $U_1$ and $U_2$ represent $R_1$ and $R_2$. Using \eqref{eq:action} twice,
\begin{equation}
(U_2U_1)(\mathbf v\cdot\boldsymbol\sigma)(U_2U_1)^\dagger
=U_2\left[(R_1\mathbf v)\cdot\boldsymbol\sigma\right]U_2^\dagger
=(R_2R_1\mathbf v)\cdot\boldsymbol\sigma .
\label{eq:hom}
\end{equation}
The product $U_2U_1$ thus represents turn 1 followed by turn 2; the first turn stands on the right. The matrices $U$ and $-U$ give the same $R$, since the sign enters \eqref{eq:action} twice.

\subsection{Axis and angle of the resultant}

Write $c_i=\cos(\theta_i/2)$ and $s_i=\sin(\theta_i/2)$. With \eqref{eq:closed} the product is
\begin{align}
U_2U_1&=(c_2-is_2\,\mathbf n_2\cdot\boldsymbol\sigma)
(c_1-is_1\,\mathbf n_1\cdot\boldsymbol\sigma)\nonumber\\
&=c_1c_2-i(s_1c_2\,\mathbf n_1+c_1s_2\,\mathbf n_2)\cdot\boldsymbol\sigma
-s_1s_2(\mathbf n_2\cdot\boldsymbol\sigma)(\mathbf n_1\cdot\boldsymbol\sigma),
\end{align}
where the last sign comes from $(-i)^2=-1$. By \eqref{eq:pauli}, and because $\mathbf n_2\times\mathbf n_1=-\mathbf n_1\times\mathbf n_2$, the last term is
\begin{equation}
-s_1s_2\,\mathbf n_1\cdot\mathbf n_2
+i s_1s_2(\mathbf n_1\times\mathbf n_2)\cdot\boldsymbol\sigma .
\end{equation}
Collecting the scalar and vector parts,
\begin{align}
U_2U_1&=w_0-i\,\mathbf w\cdot\boldsymbol\sigma,\nonumber\\
w_0&=c_1c_2-s_1s_2\,\mathbf n_1\cdot\mathbf n_2,\nonumber\\
\mathbf w&=s_1c_2\,\mathbf n_1+c_1s_2\,\mathbf n_2-s_1s_2\,\mathbf n_1\times\mathbf n_2 .
\label{eq:w}
\end{align}

This has the form \eqref{eq:closed} of a single turn if $w_0$ and $|\mathbf w|$ are the cosine and sine of one angle, which requires $w_0^2+|\mathbf w|^2=1$. Let $g=\mathbf n_1\cdot\mathbf n_2$. The cross product is perpendicular to both axes and has squared length $1-g^2$, so
\begin{align}
w_0^2&=c_1^2c_2^2-2c_1c_2s_1s_2\,g+s_1^2s_2^2g^2,\nonumber\\
|\mathbf w|^2&=s_1^2c_2^2+c_1^2s_2^2+2c_1c_2s_1s_2\,g+s_1^2s_2^2(1-g^2).
\end{align}
In the sum the terms containing $g$ cancel, leaving $(c_1^2+s_1^2)(c_2^2+s_2^2)=1$. There is therefore one angle $\Theta/2$ between $0$ and $\pi$ with cosine $w_0$ and sine $|\mathbf w|$. If $\mathbf w\neq0$, the axis is $\mathbf N=\mathbf w/|\mathbf w|$. The resultant is
\begin{align}
\cos\frac{\Theta}{2}&=c_1c_2-s_1s_2\,\mathbf n_1\cdot\mathbf n_2,
\label{eq:cos}\\
\mathbf N\sin\frac{\Theta}{2}&=s_1c_2\,\mathbf n_1+c_1s_2\,\mathbf n_2
-s_1s_2\,\mathbf n_1\times\mathbf n_2 .
\label{eq:axis}
\end{align}
This is Rodrigues' formula for the composition of rotations.

\paragraph{Undefined axis and angles above $180^\circ$.}
If $\mathbf w=0$, then $U_2U_1=\pm1$, so $U_2=\pm U_1^\dagger$: the second turn undoes the first. Every vector returns to its starting direction and no axis is singled out.

If $\Theta>\pi$, the turn can be described by a smaller angle about the opposite axis. From \eqref{eq:closed},
\begin{align}
U(-\mathbf N,2\pi-\Theta)
&=\cos\left(\pi-\tfrac{\Theta}{2}\right)
+i\,\mathbf N\cdot\boldsymbol\sigma\,\sin\left(\pi-\tfrac{\Theta}{2}\right)\nonumber\\
&=-\cos\tfrac{\Theta}{2}+i\,\mathbf N\cdot\boldsymbol\sigma\,\sin\tfrac{\Theta}{2}
=-U(\mathbf N,\Theta).
\label{eq:short}
\end{align}
The two descriptions give the same rotation of vectors, but their spin matrices differ in sign.

\paragraph{Tangent form.}
Suppose that neither turn is a half turn, so $c_1c_2\neq0$, and that the resultant is not one either, so $w_0\neq0$. Divide \eqref{eq:axis} by \eqref{eq:cos}, and then divide numerator and denominator by $c_1c_2$. With $\mathbf t_i=\mathbf n_i\tan(\theta_i/2)$ and $\mathbf T=\mathbf N\tan(\Theta/2)$,
\begin{equation}
\mathbf T=\frac{\mathbf t_1+\mathbf t_2-\mathbf t_1\times\mathbf t_2}
{1-\mathbf t_1\cdot\mathbf t_2}.
\label{eq:tan}
\end{equation}
A vanishing denominator means $w_0=0$, a resultant half turn. The pair \eqref{eq:cos} and \eqref{eq:axis} still holds there. The ratio also loses the common sign of $w_0$ and $\mathbf w$, so \eqref{eq:tan} fixes the rotation of vectors but not the sign of the spin matrix.

\paragraph{Special cases.}
For a common axis, $\mathbf n_1=\mathbf n_2=\mathbf n$, the addition theorems give $w_0=\cos\frac{\theta_1+\theta_2}{2}$ and $\mathbf w=\mathbf n\sin\frac{\theta_1+\theta_2}{2}$: the angles add. If both angles lie between $0$ and $2\pi$ but their sum exceeds $2\pi$, the sine is negative. With $\Theta/2$ kept between $0$ and $\pi$, the same turn is then written as $\Theta=4\pi-\theta_1-\theta_2$ about $-\mathbf n$.

For two small turns, $c_i=1$ up to second-order terms and $s_i=\theta_i/2$ up to third-order terms. To second order in the angles, twice \eqref{eq:axis} is
\begin{equation}
\Theta\,\mathbf N\approx\theta_1\mathbf n_1+\theta_2\mathbf n_2
-\tfrac12\theta_1\theta_2\,\mathbf n_1\times\mathbf n_2 .
\end{equation}
Small rotations add like vectors to first order, and the order in which they are made matters from second order on.

For two half turns about axes at an angle $\alpha$, with $0<\alpha<\pi$, we have $c_i=0$ and $s_i=1$. Let $\mathbf m$ be the unit vector along $\mathbf n_1\times\mathbf n_2$. Then $w_0=-\cos\alpha=\cos(\pi-\alpha)$ and $\mathbf w=-\mathbf m\sin\alpha$. This is a turn by $2\pi-2\alpha$ about $-\mathbf m$, which for vectors is a turn by $2\alpha$ about $\mathbf m$.

\paragraph{Order of the turns.}
Exchanging the labels 1 and 2 leaves \eqref{eq:cos} unchanged and reverses the cross product in \eqref{eq:axis}. The angle is the same in either order, but the axis in general is not.

The formula assumes that the second axis stays fixed in space. If it is instead carried along by the first turn, the second turn is about $R_1\mathbf n_2$. By \eqref{eq:action} its matrix is $U_1U_2U_1^\dagger$, and the total is $U_1U_2U_1^\dagger U_1=U_1U_2$. Turns about carried axes thus compose like turns about fixed axes made in the reverse order.

\subsection{Quarter turns about $x$ and $y$}

Here $\theta_1=\theta_2=90^\circ$, so each $c_i$ and $s_i$ equals $\cos45^\circ=\sin45^\circ=1/\sqrt2=0.7071$. The axes are perpendicular, and $\hat{\mathbf x}\times\hat{\mathbf y}=\hat{\mathbf z}$. The matrices can be multiplied directly:
\begin{align}
U_yU_x&=\frac{1}{\sqrt2}\begin{pmatrix}1&-1\\1&1\end{pmatrix}
\frac{1}{\sqrt2}\begin{pmatrix}1&-i\\-i&1\end{pmatrix}\nonumber\\
&=\frac12\begin{pmatrix}1+i&-1-i\\1-i&1-i\end{pmatrix}
=\frac12-\frac i2(\sigma_x+\sigma_y-\sigma_z).
\end{align}
Equations \eqref{eq:cos} and \eqref{eq:axis} give the same parts:
\begin{equation}
\cos\frac\Theta2=\frac12-\frac12\cdot0=\frac12,\qquad
\mathbf N\sin\frac\Theta2=\frac12(1,1,-1).
\end{equation}
The vector has length $\sqrt3/2$, so $\Theta/2=60^\circ$ and
\begin{equation}
\Theta=120^\circ,\qquad
\mathbf N=\frac{(1,1,-1)}{\sqrt3}=(0.5774,\,0.5774,\,-0.5774).
\end{equation}
The axis is a body diagonal of a cube whose edges lie along the coordinate axes.

To check this, follow the unit vectors. The turn about $x$ sends $\hat{\mathbf y}$ to $\hat{\mathbf z}$ and $\hat{\mathbf z}$ to $-\hat{\mathbf y}$. The turn about $y$ sends $\hat{\mathbf z}$ to $\hat{\mathbf x}$ and $\hat{\mathbf x}$ to $-\hat{\mathbf z}$. Together,
\begin{align}
\hat{\mathbf x}&\to\hat{\mathbf x}\to-\hat{\mathbf z},&
\hat{\mathbf y}&\to\hat{\mathbf z}\to\hat{\mathbf x},&
\hat{\mathbf z}&\to-\hat{\mathbf y}\to-\hat{\mathbf y}.
\end{align}
The vector $\hat{\mathbf x}+\hat{\mathbf y}-\hat{\mathbf z}$ goes to $-\hat{\mathbf z}+\hat{\mathbf x}+\hat{\mathbf y}$, which is itself, so it lies on the axis. Repeating the combined turn takes $\hat{\mathbf x}$ to $-\hat{\mathbf z}$, then to $\hat{\mathbf y}$, then back to $\hat{\mathbf x}$. The other two unit vectors lie on the same cycle, up to sign, so three repetitions restore every vector, as three turns by $120^\circ$ must. These two facts would also hold for the opposite sense, so the sense is checked with \eqref{eq:vector}. With $\cos120^\circ=-\tfrac12$, $\sin120^\circ=\sqrt3/2$, $\mathbf N\times\hat{\mathbf x}=(0,-1,-1)/\sqrt3$ and $\mathbf N\cdot\hat{\mathbf x}=1/\sqrt3$, it gives $R\hat{\mathbf x}=(-\tfrac12,0,0)+(0,-\tfrac12,-\tfrac12)+(\tfrac12,\tfrac12,-\tfrac12)=-\hat{\mathbf z}$, as found above. The opposite sense reverses the middle term and would give $\hat{\mathbf y}$. The spin matrix is not restored: its cube is $U(\mathbf N,360^\circ)=\cos180^\circ=-1$.

With the turn about $y$ made first, the cross product changes sign:
\begin{equation}
\cos\frac{\Theta'}2=\frac12,\qquad
\mathbf N'\sin\frac{\Theta'}2=\frac12(1,1,1).
\end{equation}
The angle is again $120^\circ$, now about the body diagonal $\mathbf N'=(1,1,1)/\sqrt3$. Since $\mathbf N\cdot\mathbf N'=(1+1-1)/3=1/3$, the two resultant axes are $70.53^\circ$ apart.

\subsection{A resultant above $180^\circ$}

For $\theta_1=140^\circ$ about $\mathbf n_1=(0,0,1)$ and $\theta_2=110^\circ$ about $\mathbf n_2=(0.6,0,0.8)$,
\begin{align}
c_1&=0.3420,& s_1&=0.9397,& c_2&=0.5736,& s_2&=0.8192,
\end{align}
with $\mathbf n_1\cdot\mathbf n_2=0.8$ and $\mathbf n_1\times\mathbf n_2=(0,0.6,0)$. With the last digit taken from unrounded factors, the scalar part is
\begin{equation}
\cos\frac\Theta2=0.3420\times0.5736-0.9397\times0.8192\times0.8=-0.4196 .
\end{equation}
The components of the vector part are
\begin{align}
w_x&=c_1s_2\times0.6=0.3420\times0.8192\times0.6=0.1681,\nonumber\\
w_y&=-s_1s_2\times0.6=-0.9397\times0.8192\times0.6=-0.4619,\nonumber\\
w_z&=s_1c_2+c_1s_2\times0.8=0.7631,
\end{align}
where unrounded factors were used for the last digit. The length is $|\mathbf w|=\sin(\Theta/2)=0.9077$. A negative cosine and a positive sine place $\Theta/2$ in the second quadrant, at $114.81^\circ$. Dividing $\mathbf w$ by its length gives the axis:
\begin{equation}
\Theta=229.62^\circ,\qquad \mathbf N=(0.1852,\,-0.5088,\,0.8407).
\end{equation}
By \eqref{eq:short}, vectors undergo the same rotation in a turn by
\begin{equation}
360^\circ-229.62^\circ=130.38^\circ
\quad\text{about}\quad
-\mathbf N=(-0.1852,\,0.5088,\,-0.8407).
\end{equation}
The sine alone would not settle the quadrant. Its first-quadrant solution, $65.19^\circ$, would give a turn by $130.38^\circ$ about $+\mathbf N$, which has the opposite sense. The sign of \eqref{eq:cos} decides between the two.

The numerical check obtains the axis and angle in both examples from products of $3\times3$ rotation matrices, without using the composition formula, and finds the same rotations of vectors. In the second example it returns the description with $130.38^\circ$, because a $3\times3$ matrix does not distinguish the two descriptions in \eqref{eq:short}.

\section*{Values computed for the example and the checks}
\begin{verbatim}
EXAMPLE 1: quarter turns about x and y
angle of each turn: 90.0 degrees
cos and sin of half the angle: 0.7071, 0.7071
SU(2) product, x first then y, row 1: +0.5000+0.5000i  -0.5000-0.5000i
SU(2) product, x first then y, row 2: +0.5000-0.5000i  +0.5000-0.5000i
x then y: cos(Theta/2) = 0.5000
x then y: N sin(Theta/2) = (0.5000, 0.5000, -0.5000)
x then y: Theta = 120.0000 degrees
x then y: N = (0.5774, 0.5774, -0.5774)
x then y, from 3x3 matrices: angle = 120.0000 degrees
x then y, from 3x3 matrices: axis = (0.5774, 0.5774, -0.5774)
x then y: image of unit vector x = (0.0, 0.0, -1.0)
x then y: image of unit vector y = (1.0, 0.0, 0.0)
x then y: image of unit vector z = (0.0, -1.0, 0.0)
x then y three times: trace of 3x3 matrix = 3.0000
x then y three times: trace of SU(2) matrix = -2.0000
y then x: cos(Theta/2) = 0.5000
y then x: N sin(Theta/2) = (0.5000, 0.5000, 0.5000)
y then x: Theta = 120.0000 degrees
y then x: N = (0.5774, 0.5774, 0.5774)
angle between the two resultant axes = 70.53 degrees
EXAMPLE 2: resultant above 180 degrees
turn 1: 140.0 degrees about (0.0, 0.0, 1.0)
turn 2: 110.0 degrees about (0.6, 0.0, 0.8)
c1, s1 = 0.3420, 0.9397
c2, s2 = 0.5736, 0.8192
n1.n2 = 0.8000
n1 x n2 = (0.0000, 0.6000, 0.0000)
cos(Theta/2) = -0.4196
N sin(Theta/2) = (0.1681, -0.4619, 0.7631)
sin(Theta/2) = 0.9077
Theta/2 = 114.81 degrees
Theta = 229.62 degrees about N = (0.1852, -0.5088, 0.8407)
same vector rotation: 130.38 degrees about (-0.1852, 0.5088, -0.8407)
from 3x3 matrices: 130.38 degrees about (-0.1852, 0.5088, -0.8407)
TESTS ON RANDOM PAIRS OF TURNS
number of pairs: 200
largest SU(2) matrix error below 1e-10: True
largest 3x3 matrix error below 1e-10: True
\end{verbatim}
